# Ion Impact Intervals, Cascade Overlap and Surface Memory in Plasma Etching: test program

```python
"""
Result under test: ions of flux G = J/e strike a patch of area A at mean
interval 1/(G A). Cascades with disc footprint a and duration tau overlap
with probability 1-exp(-8 G a tau). Neutrals of flux Gn coincide with an
ion's cascade 2 Gn a tau times on average. Both are too rare to explain a
large synergy, which therefore needs a surface state of longer lifetime.
Site model: coverage = ka/(ka+ki+1/T), with ka the adsorption rate, ki the
ion removal rate and T the adsorbate lifetime.
Heat model: an impact deposits energy E at a point on an insulating surface
of heat capacity C per volume and thermal diffusivity D.
Internal lengths are in nm and times in s. Material data are rough inputs.
"""
import random
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
random.seed(2468)
e, kB, amu = const.e, const.k, const.atomic_mass

# ---------- inputs of the worked example ----------
current_mA_cm2 = 1.0
patch = 10.0                    # nm^2
tau = 1e-12                     # s, order of magnitude of a cascade
tau_long = 100 * tau            # s, generous upper window
ion_energy_eV = 100.0
pressure_mTorr, gas_T = 5.0, 500.0
mass_Cl, mass_Ar, mass_Si = 35.45 * amu, 39.95 * amu, 28.09 * amu
sticking, site_density = 0.2, 7.0       # -, nm^-2
cl_per_ion = 2.0                # Cl removed per ion at full coverage
yield_bare, yield_full = 0.1, 1.0       # Si atoms per ion
atom_density, depth = 50.0, 2.0         # nm^-3, nm
heat_cap = 1.66e6 * 1e-27       # J/(nm^3 K)
diffusivity = 0.9e-6 * 1e18     # nm^2/s, disordered silicon
temp_mark = 1.0                 # K
rf_freq, bunch_fraction = 13.56e6, 0.1
secondary = 0.1                 # electrons emitted per ion
wafer_diameter_mm = 300.0
cooling = 0.03                  # W/(cm^2 K), backside gas
wafer_power = current_mA_cm2 * 1e-3 * ion_energy_eV   # W/cm^2

# ---------- derived quantities ----------
flux = current_mA_cm2 * 1e-3 / e / 1e14         # ions/(nm^2 s)
hit_rate = flux * patch
interval = 1 / hit_rate
mu_ion = 8 * flux * patch * tau
pressure = pressure_mTorr * 1e-3 * const.torr
flux_n = pressure / np.sqrt(2 * np.pi * mass_Cl * kB * gas_T) * 1e-18
mu_neutral = 2 * flux_n * patch * tau
max_atoms = atom_density * depth * patch
excess_short = max_atoms * (mu_ion + mu_neutral)
excess_long = max_atoms * (tau_long / tau) * (
    mu_ion / bunch_fraction + mu_neutral)
needed_excess = yield_full - yield_bare
k_ads = sticking * flux_n / site_density
k_ion = cl_per_ion * flux / site_density
half_life = 1 / (k_ads + k_ion)


def coverage(lifetime):
    return k_ads / (k_ads + k_ion + 1 / lifetime)


def etch_yield(theta):
    return yield_bare + needed_excess * theta


# ---------- test: mean interval and gap law from random arrivals ----------
n_throw, side = 2_000_000, 10           # surface of side*side patches
xy = rng.random((n_throw, 2)) * side
duration = n_throw / (flux * patch * side**2)
arrival = rng.random(n_throw) * duration
on_patch = np.sort(arrival[(xy[:, 0] < 1) & (xy[:, 1] < 1)])
gaps = np.diff(on_patch)
assert abs(gaps.mean() / interval - 1) < 0.03
short_fraction = np.mean(gaps < 0.2 * interval)
assert abs(short_fraction - (1 - np.exp(-0.2))) < 0.015


# ---------- test: space-time coincidences, at raised density ----------
def coincidence_fraction(reach, window, same_kind, bunch=None, runs=6):
    """Fraction of ions with a partner within reach and +-window."""
    count, box, found = 20000, 100.0, 0

    def times():
        t = rng.random(count)
        if bunch is None:
            return t
        return (rng.integers(0, 5, count) + bunch * t) / 5

    for _ in range(runs):
        pos, t_ion = rng.random((count, 2)) * box, times()
        tree = cKDTree(pos, boxsize=box)
        if same_kind:
            other, t_other = tree, t_ion
        else:
            other = cKDTree(rng.random((count, 2)) * box, boxsize=box)
            t_other = times()
        pairs = tree.sparse_distance_matrix(
            other, reach, output_type="ndarray")
        i, j = pairs["i"], pairs["j"]
        lag = np.abs(t_ion[i] - t_other[j])
        lag = np.minimum(lag, 1 - lag)
        good = lag < window
        if same_kind:
            good &= i != j
        found += len(np.unique(i[good]))
    return found / (runs * count)


sim_density, disc = 2.0, np.pi          # disc radius 1
sim_ion = coincidence_fraction(2.0, 0.006, True)
law_ion = 1 - np.exp(-8 * sim_density * disc * 0.006)
assert abs(sim_ion - law_ion) < 0.01
sim_bunch = coincidence_fraction(2.0, 0.0002, True, bunch_fraction)
law_bunch = 1 - np.exp(
    -8 * sim_density * disc * 0.0002 / bunch_fraction)
assert abs(sim_bunch - law_bunch) < 0.006
sim_neutral = coincidence_fraction(1.0, 0.03, False)
law_neutral = 1 - np.exp(-2 * sim_density * disc * 0.03)
assert abs(sim_neutral - law_neutral) < 0.01

# ---------- test: neutral flux from the velocity distribution ----------
v_th = np.sqrt(kB * gas_T / mass_Cl)
mean_part = quad(lambda u: u * np.exp(-u * u / 2)
                 / np.sqrt(2 * np.pi), 0, 12)[0]
flux_quad = pressure / (kB * gas_T) * v_th * mean_part * 1e-18
assert abs(flux_quad / flux_n - 1) < 1e-7


# ---------- test: coverage law from single events on the patch ----------
def simulated_coverage(lifetime, ions=4000, warmup=200):
    """Mean coverage met by ions; adsorption, loss and impacts are random."""
    sites = int(round(site_density * patch))
    attempts = sticking * flux_n * patch
    filled = seen = hits = 0
    while hits < ions + warmup:
        total = attempts + hit_rate + filled / lifetime
        pick = random.random() * total
        if pick < attempts:
            if random.random() * sites >= filled:
                filled += 1
        elif pick < attempts + hit_rate:
            hits += 1
            if hits > warmup:
                seen += filled
            filled -= int(rng.binomial(filled, cl_per_ion / sites))
        else:
            filled -= 1
    return seen / (ions * sites)


lifetimes = [half_life / 20, half_life, 1000 * half_life]
sim_cov = [simulated_coverage(T) for T in lifetimes]
for T, value in zip(lifetimes, sim_cov):
    assert abs(value / coverage(T) - 1) < 0.05
assert abs(sim_cov[1] / sim_cov[2] - 0.5) < 0.025

# ---------- test: heat left by one impact ----------
r, t, D, C, E = sp.symbols("r t D C E", positive=True)
rise = 2 * E / (C * (4 * sp.pi * D * t)**sp.Rational(3, 2)) \
    * sp.exp(-r**2 / (4 * D * t))
residual = sp.diff(rise, t) - D * (
    sp.diff(rise, r, 2) + 2 * sp.diff(rise, r) / r)
assert sp.simplify(residual / rise) == 0
stored = sp.integrate(C * rise * 2 * sp.pi * r**2, (r, 0, sp.oo))
assert sp.simplify(stored - E) == 0

deposit = ion_energy_eV * e
cool_time = (2 * deposit / (heat_cap * temp_mark))**(2 / 3) / (
    4 * np.pi * diffusivity)
fourier = quad(lambda q: q * q * np.exp(-q * q), 0, 12)[0] / (2 * np.pi**2)
center_rise = (2 * deposit / heat_cap * fourier
               / (diffusivity * cool_time)**1.5)
assert abs(center_rise / temp_mark - 1) < 1e-7
hot_partners = 1.5 * np.pi * flux * diffusivity * cool_time**2


def temperature_rise(radius, time):
    spread = 4 * diffusivity * time
    return (2 * deposit / (heat_cap * (np.pi * spread)**1.5)
            * np.exp(-radius**2 / spread))


def warm_area(fraction):
    time = fraction * cool_time
    limit = 10 * np.sqrt(4 * diffusivity * cool_time)
    edge = brentq(lambda x: temperature_rise(x, time) - temp_mark, 0, limit)
    return np.pi * edge**2


hot_quad = flux * cool_time * quad(warm_area, 1e-6, 1 - 1e-6)[0]
assert abs(hot_quad / hot_partners - 1) < 1e-3

# ---------- tests of the conclusions for the example ----------
assert tau_long < 1e-6 * interval
assert excess_short < 0.01 * needed_excess
assert excess_long < 0.1 * needed_excess
assert hot_partners < 1e-3
assert half_life > 1e6 * tau_long
assert 1 / (rf_freq / bunch_fraction) > 10 * tau_long

# ---------- auxiliary sizes ----------
diameter = 2 * np.sqrt(patch / np.pi)
speed_Ar = np.sqrt(2 * deposit / mass_Ar) * 1e-3        # nm/ps
speed_Si = np.sqrt(2 * e / mass_Si) * 1e-3              # nm/ps, at 1 eV
wafer_area = np.pi * (wafer_diameter_mm * 1e6 / 2)**2   # nm^2
wafer_rate = flux * wafer_area
critical_current = e / (8 * patch * 1e-14 * tau)        # A/cm^2
long_cov = k_ads / (k_ads + k_ion)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Ion current density", current_mA_cm2, "mA/cm^2")
show("Patch area", patch, "nm^2")
show("Ion flux", flux, "ions/(nm^2 s)")
show("Ion hits on patch", hit_rate, "1/s")
show("Mean interval between hits", interval * 1e3, "ms")
show("Interval with 0.1 secondary electron per ion",
     interval * (1 + secondary) * 1e3, "ms")
show("Patch diameter", diameter, "nm", 3)
show("Speed of 100 eV Ar", speed_Ar, "nm/ps", 3)
show("Speed of 1 eV Si", speed_Si, "nm/ps", 3)
show("Patch crossing time of 1 eV Si", diameter / speed_Si, "ps", 3)
show("Cascade duration taken", tau * 1e12, "ps")
show("Interval / cascade duration", interval / tau, "", 3)
show("P(next hit on patch within cascade)", -np.expm1(-tau / interval),
     "", 3)
show("P(disc cascades overlap), per ion", -np.expm1(-mu_ion), "", 3)
show("Current density for one expected partner", critical_current,
     "A/cm^2", 3)
show("Wafer diameter", wafer_diameter_mm, "mm")
show("Cascades in progress on wafer", wafer_rate * tau, "", 3)
show("Overlapping pairs on wafer", wafer_rate * mu_ion / 2, "1/s", 3)
show("Simulated raised-density overlap fraction", sim_ion, "", 3)
show("Formula for that overlap fraction", law_ion, "", 3)
show("Cl partial pressure", pressure_mTorr, "mTorr")
show("Cl gas temperature", gas_T, "K")
show("Cl flux", flux_n, "atoms/(nm^2 s)", 3)
show("Cl-to-ion flux ratio", flux_n / flux, "", 3)
show("Mean interval between Cl hits on patch", 1e6 / (flux_n * patch),
     "us", 3)
show("Expected Cl coincidences per ion", mu_neutral, "", 3)
show("Atoms under patch to 2 nm depth", max_atoms, "atoms")
show("Max excess yield, 1 ps window", excess_short, "atoms/ion", 3)
show("Max excess yield, 100 ps window and bunching", excess_long,
     "atoms/ion", 3)
show("Excess yield to be explained (input)", needed_excess, "atoms/ion")
show("Sticking probability (input)", sticking)
show("Surface site density (input)", site_density, "1/nm^2")
show("Cl removed per ion at full coverage (input)", cl_per_ion)
show("Adsorption rate per empty site", k_ads, "1/s", 3)
show("Ion removal rate per filled site", k_ion, "1/s", 3)
show("Coverage with unlimited lifetime", long_cov, "", 3)
show("Yield with unlimited lifetime", etch_yield(long_cov),
     "atoms/ion", 3)
show("Lifetime for half that coverage", half_life * 1e3, "ms", 3)
show("Yield at that lifetime", etch_yield(coverage(half_life)),
     "atoms/ion", 3)
show("Simulated coverage at that lifetime", sim_cov[1], "", 3)
show("Formula coverage at that lifetime", coverage(half_life), "", 3)
show("Coverage with 1 ps lifetime", coverage(tau), "", 3)
show("Yield with 1 ps lifetime", etch_yield(coverage(tau)),
     "atoms/ion", 3)
show("RF bunch duration (10% of period)", bunch_fraction / rf_freq * 1e9,
     "ns", 3)
show("Ion overlap factor from bunching", 1 / bunch_fraction)
show("Thermal diffusivity (input)", diffusivity * 1e-14, "cm^2/s", 3)
show("Heat capacity (input)", heat_cap * 1e21, "J/(cm^3 K)", 3)
show("Time for center to cool to 1 K rise", cool_time * 1e12, "ps", 3)
show("Earlier impacts still heating a point by over 1 K", hot_partners,
     "", 3)
show("Residual center rise after one mean interval",
     temperature_rise(0, interval), "K", 3)
show("Mean ion power", wafer_power, "W/cm^2", 3)
show("Backside cooling coefficient (input)", cooling, "W/(cm^2 K)", 3)
show("Mean wafer heating", wafer_power / cooling, "K", 3)
show("Time for one ion per surface site", site_density / flux, "s", 3)
print("checks complete")
```

Running it gives:

```
Ion current density: 1 mA/cm^2
Patch area: 10 nm^2
Ion flux: 62.42 ions/(nm^2 s)
Ion hits on patch: 624.2 1/s
Mean interval between hits: 1.602 ms
Interval with 0.1 secondary electron per ion: 1.762 ms
Patch diameter: 3.57 nm
Speed of 100 eV Ar: 22 nm/ps
Speed of 1 eV Si: 2.62 nm/ps
Patch crossing time of 1 eV Si: 1.36 ps
Cascade duration taken: 1 ps
Interval / cascade duration: 1.6e+09
P(next hit on patch within cascade): 6.24e-10
P(disc cascades overlap), per ion: 4.99e-09
Current density for one expected partner: 2e+05 A/cm^2
Wafer diameter: 300 mm
Cascades in progress on wafer: 4.41e+06
Overlapping pairs on wafer: 1.1e+10 1/s
Simulated raised-density overlap fraction: 0.261
Formula for that overlap fraction: 0.26
Cl partial pressure: 5 mTorr
Cl gas temperature: 500 K
Cl flux: 1.32e+04 atoms/(nm^2 s)
Cl-to-ion flux ratio: 211
Mean interval between Cl hits on patch: 7.58 us
Expected Cl coincidences per ion: 2.64e-07
Atoms under patch to 2 nm depth: 1000 atoms
Max excess yield, 1 ps window: 0.000269 atoms/ion
Max excess yield, 100 ps window and bunching: 0.0314 atoms/ion
Excess yield to be explained (input): 0.9 atoms/ion
Sticking probability (input): 0.2
Surface site density (input): 7 1/nm^2
Cl removed per ion at full coverage (input): 2
Adsorption rate per empty site: 377 1/s
Ion removal rate per filled site: 17.8 1/s
Coverage with unlimited lifetime: 0.955
Yield with unlimited lifetime: 0.959 atoms/ion
Lifetime for half that coverage: 2.53 ms
Yield at that lifetime: 0.53 atoms/ion
Simulated coverage at that lifetime: 0.478
Formula coverage at that lifetime: 0.477
Coverage with 1 ps lifetime: 3.77e-10
Yield with 1 ps lifetime: 0.1 atoms/ion
RF bunch duration (10% of period): 7.37 ns
Ion overlap factor from bunching: 10
Thermal diffusivity (input): 0.009 cm^2/s
Heat capacity (input): 1.66 J/(cm^3 K)
Time for center to cool to 1 K rise: 63.6 ps
Earlier impacts still heating a point by over 1 K: 1.07e-06
Residual center rise after one mean interval: 7.91e-12 K
Mean ion power: 0.1 W/cm^2
Backside cooling coefficient (input): 0.03 W/(cm^2 K)
Mean wafer heating: 3.33 K
Time for one ion per surface site: 0.112 s
checks complete
```
